Activation Energy of CHSH Auger Recombination in Parabolic Bands

**1. The process and the form of the answer**

In CHSH recombination an electron at the bottom of the conduction band (C) drops into an empty state of the heavy-hole band (H). The energy it releases lifts another electron from the split-off band (S) into a second empty heavy-hole state (H). An electron and two heavy holes disappear, and one split-off hole appears.

Let Eg be the band gap and Δ the depth of the split-off band edge below the top of the valence band. If all carriers sat at their band edges, the first transition would release Eg and the second would absorb Δ. The excess

G = Eg − Δ  (1)

must then appear as kinetic energy of the split-off hole. That hole needs momentum, which the three initial carriers have to supply. They must therefore be moving already, and their least total kinetic energy is the activation energy Ea.

A scaling argument fixes the form of Ea before any calculation. Take isotropic parabolic bands, so that every kinetic energy is quadratic in a wavevector. If a set of wavevectors conserves energy and momentum for the excess G, the same set multiplied by λ does so for the excess λ²G, with kinetic energies multiplied by λ². Hence Ea(λ²G) = λ²Ea(G), and for G > 0

Ea = G f(mc/ms, mh/ms),  (2)

where mc, mh and ms are the positive masses of the conduction, heavy-hole and split-off bands. The function f is dimensionless, so it can depend on mass ratios alone. If f is finite, Ea vanishes linearly as Eg approaches Δ from above. It remains to find f and the condition for it to exist.

**2. Conservation laws**

All wavevectors label electron states. The conduction electron starts at kc, the two empty heavy-hole states are at k1 and k2, and the split-off electron starts at K. The electrons move from kc and K into k1 and k2. For a direct process, without phonons or reciprocal lattice vectors, kc + K = k1 + k2, or

K = k1 + k2 − kc.  (3)

The electron falling from kc to k1 releases

Eg + ħ²kc²/2mc + ħ²k1²/2mh,

because the state k1 lies ħ²k1²/2mh below the valence edge. The electron rising from K to k2 absorbs

Δ + ħ²K²/2ms − ħ²k2²/2mh.

Equating the two and moving the k2 term to the left gives

Eg + T = Δ + ħ²K²/2ms,  (4)

T = ħ²kc²/2mc + ħ²(k1² + k2²)/2mh.  (5)

T is the total kinetic energy of the three initial carriers. With (1), equation (4) becomes

ħ²K²/2ms = G + T.  (6)

The significance of T comes from the occupations. For non-degenerate carriers at temperature Θ, with density n of electrons and p of heavy holes, the probability of finding all three is

(n/Nc)(p/Nv)² exp(−T/kBΘ),  (7)

where Nc = 2(mc kBΘ/2πħ²)^(3/2) and Nv is the same expression with mh. The Auger coefficient C = R/(n p²), with R the recombination rate per volume, thus contains exp(−T/kBΘ) summed over the allowed sets of wavevectors. The smallest allowed T controls the exponent; Section 5 shows this explicitly.

**3. The minimum**

For a given K, the kinetic energy is least when it is shared in a particular way. Define the total mass

M = 2mh + mc  (8)

and write the wavevectors as a common part plus deviations a, b1 and b2:

kc = −(mc/M)K + a,  k1 = (mh/M)K + b1,  k2 = (mh/M)K + b2.  (9)

Inserting these into (3) gives K = (2mh + mc)K/M + b1 + b2 − a. The first term on the right is K itself, so

b1 + b2 − a = 0.  (10)

Now insert (9) into (5). The terms quadratic in K are

ħ²K²(mc + 2mh)/2M² = ħ²K²/2M.

The cross terms are (ħ²/M) K·(b1 + b2 − a), which vanish by (10). What remains is

T = ħ²K²/2M + ε,  (11)

ε = ħ²a²/2mc + ħ²(b1² + b2²)/2mh ≥ 0.  (12)

The first term of (11) is the energy of a body of mass M carrying momentum ħK, and ε is the energy of relative motion. The minus sign in kc reflects (3): removing an electron of wavevector kc contributes −kc to K.

Equation (6) gives ħ²K²/2 = ms(G + T). Substituting this into (11),

T = (ms/M)(G + T) + ε.

Multiplying by M and collecting T on the left,

(M − ms)T = ms G + Mε.  (13)

For M > ms we may divide:

T = ms G/(M − ms) + Mε/(M − ms).  (14)

The second term is never negative. For G > 0 the value ε = 0 can be reached: set a = b1 = b2 = 0 and choose the length of K from (6), whose right side is positive. The minimum is therefore

Ea = ms(Eg − Δ)/(2mh + mc − ms),  Eg > Δ.  (15)

This is the required result, with f = ms/(M − ms) in (2).

If M ≤ ms and G > 0, the left side of (13) is zero or negative while the right side is positive. No solution exists, and the direct process is forbidden in this model. A split-off band that heavy needs more momentum than the initial carriers can provide at any energy.

The masses act in (15) as this picture suggests. A heavier mh lowers Ea, because heavy holes carry much momentum for little energy. A lighter ms lowers it too, because a light split-off hole takes up the excess energy with little momentum. As M approaches ms from above, Ea diverges.

At threshold, (6) and (15) give the kinetic energy of the split-off hole,

ħ²K²/2ms = G + Ea = G M/(M − ms),  (16)

and (9) with zero deviations gives

−kc/mc = k1/mh = k2/mh = K/M.  (17)

All four wavevectors lie on one line. Each carrier's energy is proportional to its mass: the electron has the fraction mc/M of Ea and each heavy hole has mh/M.

**4. The approach to Eg = Δ, and the other side**

As Eg → Δ from above at fixed masses, Ea/G keeps the value ms/(M − ms), so Ea → 0 linearly. By (16) and (17) the threshold wavevectors vanish as √G. At Eg = Δ the transition between band edges conserves energy and momentum with all carriers at rest.

For Eg < Δ, formula (15) would give a negative kinetic energy, so it cannot hold. The step that fails is the choice ε = 0: then (14) gives T < 0, which (11) forbids. Return to (6), which now reads

T = (Δ − Eg) + ħ²K²/2ms.  (18)

The minimum lies at K = 0, where T = Δ − Eg. It can be reached, since by (11) the carriers then need only relative motion with ε = Δ − Eg. Hence

Ea = Δ − Eg,  Eg < Δ.  (19)

Here the carriers lack energy rather than momentum. For M > ms the activation energy as a function of Eg is a V, in general with unequal arms, touching zero at Eg = Δ. Its slope is −1 below and ms/(M − ms) above.

**5. Why the minimum is the activation energy**

A threshold becomes an Arrhenius exponent only after the sum over states. Let the matrix element be constant for now. Then C is proportional to the thermal average of the energy-conserving delta function,

P = ⟨δ(G + T − ħ²K²/2ms)⟩.  (20)

The change of variables (9) is linear, so its Jacobian is constant. By (10) two of the three deviations are independent, which gives six coordinates. The region with relative energy below ε is a six-dimensional ellipsoid with volume proportional to ε³, so the density of states in ε is proportional to ε². For K, the volume element is proportional to K²dK. Introduce

x = ħ²K²/(2M kBΘ),  e = ε/kBΘ,  g = G/kBΘ,  r = M/ms − 1.  (21)

By (11) the Boltzmann factor is exp(−x − e), so x and e are independent, with normalised distributions

(2/√π) √x exp(−x)  and  (1/2) e² exp(−e).

Since ħ²K²/2ms = (M/ms) x kBΘ, the argument of the delta function is

kBΘ[g + x + e − (M/ms)x] = kBΘ(g + e − r x).

Take G ≥ 0 and M > ms, so that (g + e)/r is never negative. Integrating over x sets x = (g + e)/r and gives a factor 1/(r kBΘ). Therefore

P = [1/(√π kBΘ r^(3/2))] exp(−g/r) ∫₀^∞ e² √(g + e) exp[−e(1 + 1/r)] de.  (22)

By (21), g/r = ms G/[(M − ms)kBΘ] = Ea/kBΘ. The exponential in front is exp(−Ea/kBΘ), as claimed. Formula (22) was tested at g = 0, 2, 17.8 and 30 with the example's masses. The comparison was a direct Fourier inversion of the distribution of the energy mismatch, treated as a quadratic form in nine Gaussian variables; the two agreed within one part in 10⁵.

The integral has two simple limits. For G ≫ kBΘ, √(g + e) may be replaced by √g. The remaining integral is 2/(1 + 1/r)³, a constant, so

C ∝ Θ⁻¹ (G/Θ)^(1/2) exp(−Ea/kBΘ) ∝ Θ^(−3/2) exp(−Ea/kBΘ).  (23)

With β = 1/kBΘ, ln C = (3/2) ln β − βEa + constant, and the local Arrhenius slope is

−d ln C/dβ = Ea − (3/2)kBΘ.  (24)

A slope read from a plot of ln C against 1/Θ thus differs from Ea, and the difference matters when Ea is only a few kBΘ.

At G = 0 the integral in (22) is Γ(7/2)/(1 + 1/r)^(7/2), again a constant. Then C ∝ 1/Θ: the activation has gone and the coefficient stays finite.

**6. The matrix element at threshold**

The Coulomb matrix element contains one overlap between a conduction and a heavy-hole state, and one between a split-off and a heavy-hole state. In an isotropic k·p model, angular momentum about the direction of k is conserved. Heavy-hole states have the component ±3/2 along it, while conduction and split-off states have ±1/2. When the wavevectors are collinear, as (17) requires at threshold, the states share one axis and both overlaps vanish.

If the heavy hole is tilted by a small angle θ, the rotation mixes ±1/2 into ±3/2 with amplitude proportional to θ, so each squared overlap grows as θ². The tilt comes from relative motion, whose transverse wavevectors have squares proportional to kBΘ. Two such factors multiply (23) by about Θ², giving

C ∝ Θ^(1/2) exp(−Ea/kBΘ).  (25)

This estimate needs kBΘ to be small compared with the threshold energy of each heavy hole. The electron's own tilt need not be small: at small kc the squared conduction overlap is proportional to the square of the component of kc perpendicular to the hole's wavevector, which is itself of order kBΘ. The estimate also treats the Coulomb factor, which depends on the momentum transfer, as constant. It changes the prefactor and leaves the exponent alone.

**7. Worked example: a 1.55 µm laser layer**

Take rough values typical of an InGaAsP layer emitting near 1.55 µm: Eg = 0.80 eV, Δ = 0.34 eV, mc = 0.045, mh = 0.46 and ms = 0.12, the masses in units of the free-electron mass m0. Then

G = 0.80 − 0.34 = 0.46 eV,
M = 2 × 0.46 + 0.045 = 0.965 m0,
M − ms = 0.845 m0,
Ea = (0.12/0.845) × 0.46 eV = 0.1420 × 0.46 eV = 65.3 meV,

or 1.05 × 10⁻²⁰ J. A numerical minimisation of T over all nine wavevector components, subject to (3) and (4), also gives 65.3 meV.

At 300 K, kBΘ = 25.85 meV, so Ea = 2.53 kBΘ and exp(−Ea/kBΘ) = 0.080. The barrier is a modest one. By (16) the split-off hole has a kinetic energy of 0.46 + 0.065 = 0.525 eV, which corresponds to K = 1.286 nm⁻¹. Equation (17) gives |kc| = 0.060 nm⁻¹ and k1 = k2 = 0.613 nm⁻¹, and indeed 2 × 0.613 + 0.060 = 1.286. The electron contributes 3.05 meV and each heavy hole 31.1 meV: the holes supply nearly all of the momentum and nearly all of the activation energy.

Now lower the gap with Δ and the masses held fixed:

Eg = 0.60 eV: Ea = 36.9 meV
Eg = 0.40 eV: Ea = 8.52 meV
Eg = 0.35 eV: Ea = 1.42 meV
Eg = 0.341 eV: Ea = 0.142 meV
Eg = 0.30 eV: Ea = 40.0 meV

The first four follow (15) and fall to zero in proportion to G. The last lies below Δ; numerical minimisation gives 40.0 meV there, which is Δ − Eg as in (19).

With a constant matrix element, the loss of the barrier raises C by less than the exponential suggests. Going from the example to Eg = Δ at 300 K removes a factor 0.080, which alone would raise C by 12.5. With a constant matrix element, (22) gives a rise of 4.3. The rest is the factor √(g + e), which is smaller at g = 0 than at g = 17.8, because less phase space is available for a slow split-off hole. The size of the rise depends on the matrix element. With the k·p overlaps of Section 8 (band-edge masses held fixed) it is 5.3, and with an unscreened Coulomb factor 1/q² in the matrix element as well it is about 36, because the momentum transfer shrinks as G → 0.

Heating from 300 K to 350 K at fixed gap multiplies the exponential factor by 1.43. With a constant matrix element C rises by 1.15, and with the additional Θ² of Section 6 by 1.57. The last figure is an indication at best, since kBΘ here is close to the threshold energy of each hole, so the condition for (25) is not met. Averaging the squared overlaps of the k·p model in Section 8 over the allowed states of the parabolic bands gives 1.44 instead, with the Coulomb factor held constant. Including an unscreened Coulomb factor 1/q² in the matrix element, where ħq is the momentum transferred, lowers this to 1.32. Both figures keep the direct term only and leave out exchange between the two holes.

The local Arrhenius slope at 300 K for a constant matrix element is 28.2 meV, less than half of Ea. Equation (24) gives 65.3 − 38.8 = 26.5 meV. The difference comes from replacing √(g + e) by √g. The next term of the expansion multiplies C by 1 + c kBΘ/G, where c is half the mean of e under the weight e² exp[−e(1 + 1/r)]. That mean is 3/(1 + 1/r), so c = 1.5 × 0.845/0.965 = 1.31. To first order this adds c(kBΘ)²/G = 1.9 meV to the slope, slightly more than the actual difference of 1.6 meV.

**8. What the parabolic, non-degenerate model leaves out**

The split-off hole is created more than half an electronvolt below its band edge, where a parabola is doubtful. To size the error, the threshold was recomputed with an isotropic eight-band k·p model having the same gap, splitting and band-edge masses (coupling energy Ep = 18.9 eV). It gives Ea = 46.4 meV at K = 1.085 nm⁻¹, which is 29% below the parabolic value. The exponential factor at 300 K rises from 0.080 to 0.166. The threshold depends somewhat on the coupling energy: with Ep = 25 eV and the same band-edge masses it is 42.5 meV.

The shift can be traced to the split-off band. At K = 1.085 nm⁻¹ the parabola gives a hole energy of 0.34 + 0.525 × (1.085/1.286)² = 0.71 eV. In the k·p model the energy there is Eg + Ea = 0.80 + 0.046 = 0.85 eV. The band is steeper than its parabola, so the hole reaches the required energy with less momentum. The correction disappears as Eg → Δ, where the threshold wavevectors shrink: at G = 1 meV, with the band-edge masses held fixed, the k·p threshold is 0.997 of (15).

The same k·p model shows the size of the overlaps. For threshold wavevector lengths and a heavy hole tilted by 30°, the squared overlap is 5.0 × 10⁻⁴ with the conduction state and 0.062 with the split-off state. Both vanish when the tilt is zero.

Degeneracy is the second effect to consider. Laser layers work at carrier densities of the order of 10¹⁸ cm⁻³; take n = p = 2 × 10¹⁸ cm⁻³, with all holes in the heavy band. At 300 K, Nc = 2.4 × 10¹⁷ cm⁻³, so the electrons are strongly degenerate, with a Fermi level 124 meV above the edge of the parabolic band. At the threshold energy, (7) assigns the electron state an occupation of 7.4, which is impossible; the Fermi function gives 0.99. The holes are close to the Boltzmann limit, with 0.0773 against 0.0766. The product of the three occupations at threshold is thus 0.14 of the value used in (7). This is one point of phase space and does not give the change in the rate, since the electrons missing at low energy sit at higher energy and still recombine. Summed over all allowed states of the parabolic bands with Fermi occupations, C = R/(n p²) is 0.95 of its non-degenerate value for a constant matrix element. With the overlaps it is 2.0 times larger, and with the overlaps and the unscreened Coulomb factor 1.5 times larger, because the conduction overlap grows with the electron wavevector.

Degeneracy also affects the exponent. Electron states well below the Fermi level are nearly full, so their kinetic energy carries little Boltzmann penalty. The cost that matters is then the energy of the two holes, minimised while the electron's energy is free up to the Fermi level. For the parabolic bands it is 43 meV, reached with the electron at the Fermi level, against the 62 meV that the holes carry in the solution above. This minimum needs the electron wavevector aligned with the holes', and the summed rate feels it only in part: at fixed n and p the rise of C from 300 K to 350 K goes from 1.15 to 1.13 with a constant matrix element, and from 1.44 to 1.27 with the overlaps.

The heavy-hole mass depends on direction in a real crystal. Taking 0.35 m0 and 0.60 m0 as a rough spread gives Ea = 88 meV and 49 meV, a range as important as non-parabolicity. The two effects add. An eight-band model with cubic warping and heavy-hole masses of 0.35 m0 along [100] and 0.60 m0 along [111] gives collinear thresholds of 69, 40 and 33 meV along [100], [110] and [111]; with 0.39 m0 and 0.79 m0 the [111] value is 24 meV. In that model the collinear overlaps still vanish along [100] and [111] but not along [110], so the Θ² factor of Section 6 belongs to the isotropic model. The shrinkage of the gap with temperature moves the barrier less: at a rough −0.35 meV/K the gap at 350 K is 0.783 eV and Ea = 62.8 meV, a fall of 2.5 meV. It still counts in the temperature dependence of C: with a constant matrix element, the rise from 300 K to 350 K becomes 1.23 instead of 1.15.

For a real 1.55 µm laser layer, then, 65 meV is a parabolic estimate which the corrections sized here move by tens of meV, and C depends on density: at 2 × 10¹⁸ cm⁻³ the overlaps raise it by a factor of 1.5 to 2 over its low-density value. All of this is for bulk material. Most such lasers use strained quantum wells, where momentum across the well is not conserved and the valence bands are reshaped, so the threshold (15) does not carry over to them. Phonon-assisted recombination is also left out. A phonon can supply the missing momentum, so that path does not share the threshold (15), and it can weaken the temperature dependence of the total Auger rate. Its strength requires a separate matrix element and was not estimated.

The limit Eg → Δ has a practical side, since GaSb and InAs have gaps close to their spin-orbit splittings. There the barrier depends strongly on which of the two is larger. With the masses of the example, a difference of 40 meV gives Ea = 0.142 × 40 = 5.7 meV if the gap is the larger, by (15), but the full 40 meV if it is the smaller, by (19). At 300 K, where |G| is only 1.5 kBΘ, the prefactor hides much of this difference. The two exponentials differ by a factor of 3.8, but C differs by 1.5 with a constant matrix element and by 2.8 with the overlaps and the Coulomb factor. With a constant matrix element C falls with rising temperature on both sides, so these barriers appear as Arrhenius slopes only when kBΘ is well below them. Most of the values quoted in Sections 7 and 8 are collected in the numerical output.

Computed values

```
Eg = 0.80 eV, Delta = 0.34 eV
mc, mh, ms = 0.045, 0.46, 0.12 m0
Eg - Delta = 0.460 eV
M = 2mh+mc = 0.965 m0, M - ms = 0.845 m0
Ea/(Eg-Delta) = 0.1420
Ea formula = 65.33 meV = 1.047e-20 J
Ea by minimisation = 65.33 meV
kT at 300 K = 25.85 meV, Ea/kT = 2.527
exp(-Ea/kT) at 300 K = 0.0799
threshold K = 1.286 nm^-1
threshold |kc| = 0.0600, k1 = k2 = 0.6132 nm^-1
electron share = 3.05 meV
each heavy-hole share = 31.14 meV
split-off kinetic energy = 0.5253 eV
Ea against gap, Delta and masses fixed:
  Eg = 0.800 eV: Ea = 65.325 meV
  Eg = 0.600 eV: Ea = 36.923 meV
  Eg = 0.400 eV: Ea = 8.521 meV
  Eg = 0.350 eV: Ea = 1.420 meV
  Eg = 0.341 eV: Ea = 0.142 meV
  Eg = 0.300 eV (below Delta), minimised: 40.00 meV
Temperature dependence, gap fixed:
  exp factor ratio 350 K/300 K = 1.435
  C ratio, constant matrix element = 1.150
  C ratio with extra T^2 = 1.566
  Arrhenius slope at 300 K, const. element = 28.18 meV
  Ea - 1.5 kT = 26.55 meV
  C(Eg=Delta)/C(example), const. element = 4.309
Overlaps squared, hole tilted 30 deg (zero when collinear):
  conduction-heavy = 4.99e-04
  split-off-heavy = 0.062
Neglected effects:
  k.p coupling energy Ep = 18.85 eV
  non-parabolic Ea = 46.43 meV, K = 1.085 nm^-1
  exp(-Ea/kT) non-parabolic = 0.1660
  non-par./parabolic Ea at Eg-Delta = 1 meV: 0.9969
  carrier density n = p = 2.0e+18 cm^-3
  Nc = 2.40e+17, Nv = 7.83e+18 cm^-3
  Fermi level above conduction edge = 124.0 meV
  hole Fermi level into heavy band = -33.0 meV
  electron occupation: true 0.991, Boltzmann 7.421
  hole occupation: true 0.0773, Boltzmann 0.0766
  threshold weight true/Boltzmann = 0.1361
  Ea for mh = 0.35 m0: 88.32 meV
  Ea for mh = 0.60 m0: 49.07 meV
  gap slope = -0.35 meV/K, Eg(350 K) = 0.7825 eV
  Ea at 350 K with that gap = 62.84 meV
```
